# Why one long overdriven write pulse beats two separated halves

**A case simple enough to see through**

A magnetic bit points along $+z$, and a spin-polarized current is to turn it to $-z$. Suppose that its tilt $\theta$ from the axis grows as $\theta=\theta_0e^{g\tau}$ while the current flows, and that the bit switches if $\theta$ reaches some angle $\theta_c$ before the current stops. Nothing is random except the starting tilt, which is thermal:

$$P(\theta_0^2<x)=1-e^{-\Delta x},\qquad \langle\theta_0^2\rangle=\frac1\Delta .$$

Here $\Delta$ is the energy barrier divided by $k_BT$, typically several tens. A pulse of length $\tau_p$ fails if $\theta_0^2<\theta_c^2e^{-2g\tau_p}$, so for a long pulse

$$W(\tau_p)=1-\exp(-\Delta\theta_c^2e^{-2g\tau_p})\approx \Delta\theta_c^2\,e^{-2g\tau_p}.$$

Now cut the pulse into two halves and let the bit return to thermal equilibrium between them. The write fails only if both halves fail, independently:

$$W(\tau_p/2)^2\approx(\Delta\theta_c^2)^2e^{-2g\tau_p}.$$

The exponential is the same, but the large factor $\Delta\theta_c^2$ appears twice.

The bits that fail the first half show why. Their $\theta_0^2$ was spread evenly between 0 and $\theta_c^2e^{-g\tau_p}$, so their present $\theta^2$ is spread evenly between 0 and $\theta_c^2$. They have not switched, but most have large tilts. If the current continues, a fraction $e^{-g\tau_p}$ of them fails again, with no large factor. A pause throws their tilt away.

This sketch omits the noise during the pulse, the true motion at large angles, and a small change in the decay rate. Each is now added and weighed.

**The equation of motion**

The free layer is treated as one rigid moment (a macrospin) with uniaxial anisotropy field $H_k$, damping $\alpha$, and energy $-E_bz^2$, where $z=\cos\theta$ and $E_b=\Delta k_BT$. The current is $i$ times the critical current, with $i$ constant during the motion; in a tunnel junction this corresponds to a fixed voltage. Everything is symmetric about the $z$ axis. In the time $t'=\gamma\mu_0H_kt/(1+\alpha^2)$ the Landau-Lifshitz equation with spin torque is

$$\frac{d\mathbf m}{dt'}=-z\,\mathbf m\times\hat{\mathbf z}-\alpha(z-i)\,\mathbf m\times(\mathbf m\times\hat{\mathbf z}),$$

apart from a spin-torque term that only adds rotation about $z$. The first term has no $z$ component. In the second, $\mathbf m\times(\mathbf m\times\hat{\mathbf z})=z\mathbf m-\hat{\mathbf z}$ has $z$ component $-(1-z^2)$. With $\tau=\alpha t'=t/\tau_D$,

$$\frac{dz}{d\tau}=-(1-z^2)(i-z),\qquad \tau_D=\frac{1+\alpha^2}{\alpha\gamma\mu_0H_k}.$$

Since $dz=-\sin\theta\,d\theta$, this is $d\theta/d\tau=\sin\theta\,(i-\cos\theta)$. At small angle the growth rate is $g=i-1$, positive above the critical current.

Thermal noise adds isotropic diffusion on the sphere with some coefficient $D$:

$$\frac{\partial p}{\partial\tau}=\frac{\partial}{\partial z}\left\{(1-z^2)\left[(i-z)p+D\frac{\partial p}{\partial z}\right]\right\}.$$

At $i=0$ the Boltzmann density $p\propto e^{\Delta z^2}$ must carry no probability current. Then $-zp+D\,(2\Delta z)p=0$, which gives $D=1/(2\Delta)$.

As a test of this reduction, the vector equation with a random field was simulated at $\alpha=0.1$ (the reduced equation does not depend on $\alpha$), $i=2$ and $\Delta\approx61$ for $3\tau_D$. It left a fraction 0.112 of the moments at $z>0$, with sampling deviation 0.002; the equation for $p$ gives 0.111.

**First contribution: noise during the pulse**

Near the pole each of the two transverse components grows at rate $g$ and diffuses with coefficient $D$. Its variance $s$ obeys

$$\frac{ds}{d\tau}=2gs+2D=2gs+\frac1\Delta,\qquad s(0)=\frac1{2\Delta}.$$

The starting value follows from $e^{\Delta z^2}\approx e^{\Delta-\Delta\theta^2}$. Adding the constant $1/(2\Delta g)$ to $s$ makes the equation homogeneous, so

$$s=\left(\frac1{2\Delta}+\frac1{2\Delta g}\right)e^{2g\tau}-\frac1{2\Delta g}.$$

The two terms in the bracket weigh the sources of tilt: the thermal start contributes 1 part and the noise during the pulse $1/g$ parts. At $i=2$ they are equal. At high drive the start dominates; close to threshold the pulse noise does.

Two independent Gaussian components give $P(\theta<\theta_c)=1-e^{-\theta_c^2/2s}$. At long times $2s\to(1+1/g)e^{2g\tau}/\Delta$, and $1+1/g=i/g$. The prefactor is therefore $\Delta\theta_c^2\,g/i$. Pulse noise helps switching and lowers the prefactor, by one half at $i=2$.

It follows that a return to equilibrium is costly because the thermal tilt is small, not because it is random. Restarting from perfect alignment would be worse still, with prefactor $\Delta\theta_c^2g$.

**Second contribution: the motion at large angle**

The angle $\theta_c$ can be calculated. Define $u(\theta)$ as the quantity that grows at rate $g$ all the way, $du/d\tau=gu$, and equals $\theta$ at small angle. Dividing by the equation for $dz/d\tau$,

$$\frac{du}{u}=-\frac{g\,dz}{(1-z^2)(i-z)}.$$

Partial fractions, with coefficients found at the poles $z=1,-1,i$, give

$$\frac1{(1-z^2)(i-z)}=\frac{1}{2g(1-z)}+\frac{1}{2(i+1)(1+z)}-\frac{1}{g(i+1)(i-z)}.$$

Integrating term by term and multiplying by 2,

$$\ln u^2=\ln(1-z)-\frac{g}{i+1}\ln(1+z)-\frac{2}{i+1}\ln(i-z)+\text{const}.$$

The constant follows from $u^2\to\theta^2\approx2(1-z)$ as $z\to1$:

$$u^2(z)=2(1-z)\left(\frac{2}{1+z}\right)^{g/(i+1)}\left(\frac{g}{i-z}\right)^{2/(i+1)}.$$

After the pulse, the bit falls back if $z>0$ and switches if $z<0$. Noise close to the equator sends bits both ways and changes the total only at relative order $1/\Delta$. Thus $\theta_c^2$ is replaced by

$$C=u^2(0)=2\cdot2^{g/(i+1)}\left(\frac gi\right)^{2/(i+1)}.$$

At $i=2$ this is $2^{2/3}=1.587$, whereas inserting the equator angle itself would give $(\pi/2)^2=2.47$. At this drive the large-angle motion thus lowers the prefactor by a further third; at high drive $C$ approaches 4 and exceeds $(\pi/2)^2$. Together,

$$W(\tau_p)\approx1-\exp(-Ae^{-\lambda\tau_p}),\qquad A=\frac{C\Delta g}{i},$$

with $\lambda=2g$ to leading order.

**Third contribution: a small shift of the rate**

Let $f$ be the failure probability as a function of the starting position. It obeys the backward equation

$$\frac{\partial f}{\partial\tau}=-(1-z^2)(i-z)f_z+\frac1{2\Delta}\left[(1-z^2)f_z\right]_z .$$

Put $y=\Delta(1-z)$, so that $1-z^2=(y/\Delta)(2-y/\Delta)$, $i-z=g+y/\Delta$ and $f_z=-\Delta f_y$. Keeping terms to order $1/\Delta$,

$$\frac{\partial f}{\partial\tau}=2gyf_y+(yf_y)_y+\frac1\Delta\left[(2-g)y^2f_y-\tfrac12(y^2f_y)_y\right].$$

At leading order $f=e^{-2g\tau}e^{-2gy}$ is a solution: $yf_y=-2gyf$ and $(yf_y)_y=(-2g+4g^2y)f$, so the right side is $-4g^2yf-2gf+4g^2yf=-2gf$. Since $2y\approx\Delta\theta_0^2$, failure falls with starting tilt as $e^{-g\Delta\theta_0^2}$. For $\theta_0=0.10$ rad in the example below, this is 0.545 relative to an aligned start; the numerical solution gives 0.542.

For the rate, insert $f=e^{-\lambda\tau}F(y)$ and integrate over $y$ from 0 to infinity. Total derivatives vanish, because $F$ decays rapidly. Integration by parts gives $\int yF'dy=-\int F\,dy$ and $\int y^2F'dy=-2\int yF\,dy$. Hence

$$\lambda=2g+\frac{2(2-g)}{\Delta}\,\frac{\int yF\,dy}{\int F\,dy}.$$

With the leading $F=e^{-2gy}$ the ratio of integrals is $1/(2g)$, so

$$\lambda=2g+\frac{2-g}{g\Delta}.$$

The expansion needs $g^2\Delta\gg1$: at $\Delta\approx61$ the true shift is $0.95/\Delta$ at $i=2$, but $5.9/\Delta$ instead of $9/\Delta$ at $i=1.2$. This correction changes the error of both schemes by the same factor, since their total on-time is equal. It does not affect their ratio.

**Continuing against restarting**

After a failed first half the survivors fill the range $0<u^2<C$ evenly, because the amplified Gaussian is almost flat over that small region. The fraction of them within the cone bounded by $z$ is $u^2(z)/C$. The second half can meet them in two ways:

- **Current continues.** Without noise, a bit fails again only if its $u^2$ is below $Ce^{-g\tau_p}$, which holds for a fraction $e^{-g\tau_p}$. With noise, a bit on the axis fails with probability $C\Delta g\,e^{-g\tau_p}$, and one at $u$ with $e^{-g\Delta u^2}$ times that. Averaging over the even spread of $u^2$ multiplies the axis value by $1/(Cg\Delta)$, which gives $e^{-g\tau_p}$ again. With the corrected rate this is $e^{-\lambda\tau_p/2}$.
- **Bit relaxes first.** Its failure probability is again $Ae^{-\lambda\tau_p/2}$.

Bits that switched in the first half are held in place by the second, which has the same polarity. The pair error is therefore $W(\tau_p/2)^2$, and when $Ae^{-\lambda\tau_p/2}\ll1$,

$$\frac{W_{\rm pair}}{W_{\rm long}}\approx\frac{A^2e^{-\lambda\tau_p}}{Ae^{-\lambda\tau_p}}=A .$$

The pair can match the long pulse with extra total on-time $\delta$. Setting $A^2e^{-\lambda(\tau_p+\delta)}=Ae^{-\lambda\tau_p}$ gives $\delta=\ln A/\lambda$. This is the time needed to rebuild the discarded tilt.

**Worked example**

Take rough values for a CoFeB/MgO perpendicular tunnel junction: diameter 40 nm, free layer 1.6 nm, magnetization 1.0 MA/m, $\mu_0H_k=0.25$ T, $\alpha=0.01$, 300 K. These give $\Delta=60.7$ and $\tau_D=2.27$ ns. At $i=2$, one 20 ns pulse is compared with two 10 ns pulses at the same voltage. Then

$$A=\frac{1.587\times60.68\times1}{2}=48.2,\qquad \lambda=2+\frac1{60.68}=2.016 .$$

The half pulse lasts 4.402 $\tau_D$, so $e^{-\lambda\tau_p/2}=1.40\times10^{-4}$ and

$$W_{\rm long}\approx48.2\times(1.397\times10^{-4})^2=9.4\times10^{-7}.$$

The reference is a numerical solution of the equation for $p$, carried through pulse, gap, second pulse and final relaxation without assuming the product rule:

| Quantity | Numerical solution |
|---|---|
| Error, one 10 ns pulse | $6.91\times10^{-3}$ |
| Error, one 20 ns pulse | $9.7\times10^{-7}$ |
| Error, separated pair | $4.78\times10^{-5}$ |
| Pair error / long-pulse error | 49 |

The square of the first entry is $4.78\times10^{-5}$, as the product rule requires. The second 10 ns fails with probability $1.41\times10^{-4}$ if the current continues, but $6.91\times10^{-3}$ after a restart. The root-mean-square tilt of the survivors is 60°, against 7.4° in equilibrium. The cone of half-angle 60° holds 52.7% of them, where $u^2(0.5)/C$ predicts 52.9%.

The extra on-time is $\ln(48.2)/2.016=1.92\,\tau_D$, or 4.4 ns. With it, the pair error falls to $1.00\times10^{-6}$, within 3% of the long pulse.

**How long a gap counts as full separation**

With the current off, $d\theta/d\tau=-\sin\theta\cos\theta$, so $\tan\theta$ decays as $e^{-\tau}$. A tilt of order one reaches the thermal size $1/\sqrt\Delta$ after about $\tfrac12\ln\Delta\approx2\tau_D$, here 4.7 ns. The computed pair errors show the tilt being lost:

| Gap (ns) | Pair error |
|---|---|
| 0 | $9.7\times10^{-7}$ |
| 1.14 | $2.4\times10^{-6}$ |
| 2.27 | $5.5\times10^{-6}$ |
| 4.54 | $1.7\times10^{-5}$ |
| 9.09 | $4.0\times10^{-5}$ |
| 22.7 | $4.8\times10^{-5}$ |

At 9.09 ns, or $4\tau_D$, the error is still 16% below its final value. Survivors near the equator, where $\tan\theta$ is very large, relax late. After $4\tau_D$ the tilt $e^{-4}\tan\theta$ still exceeds $1/\sqrt\Delta$ if $\tan\theta>7$, that is, if $z<0.14$. By $u^2(z)/C$ these are about 14% of the survivors. They account for only part of the shortfall; the rest comes from bits that keep smaller tilts and from noise that carries bits back across the equator. A short interruption costs much less than full separation.

**Where the advantage grows and where it disappears**

At high drive $C\to4$ and $g/i\to1$, so $A\to4\Delta$. With pulses scaled to keep $g\tau_p$ fixed, the computed penalty is 74 at $i=2.5$ and 93 at $i=3$, in agreement with $A$. Doubling $\Delta$ at $i=2$ raises it to 97. A more stable bit has a smaller thermal tilt, so a restart costs it more. The penalty's relative deviation from $A$ falls from 2.6% to 1.2% on this doubling, as expected of a $1/\Delta$ correction.

Near threshold $C\approx2g$, so $A\approx2\Delta g^2$. The argument needs this to be large, hence $g\gg1/\sqrt{2\Delta}\approx0.09$ here. Closer to threshold $A$ underestimates the penalty: for long pulses ($g\tau_p\approx11$) the computed value at $i=1.5$ is 22 against $A=19$, and at $i=1.2$ it is 8.6 against 4.2. With 10 ns halves, which fail often at these drives, the penalties are only 19 and 5.0. Below threshold the density that carries no probability current is $p\propto e^{\Delta(z^2-2iz)}$, with its minimum at $z=i$. The bit must then escape over a barrier $\Delta(1-i)^2$ in units of $k_BT$. Such escape is nearly memoryless when the barrier is several $k_BT$, and little is lost by restarting. At $i=0.7$ the barrier is 5.5; for 1.82 µs of total on-time the long-pulse error is 0.16 and the pair error is just 2% higher.

The comparison also changes if the bit is read between the pulses. With perfect reading, the second pulse is needed in 0.7% of writes. The final error is still that of the pair, but the mean on-time is almost halved.

**Beside a real junction**

The example needs about 51 µA and 0.20 V, for an assumed torque efficiency of 0.6 and a resistance-area product of 5 Ω µm², both taken with the two layers' moments perpendicular. The barrier field is 2.0 MV/cm, below a rough breakdown field of 10 MV/cm. A rough steady-state estimate of Joule heating is 13 K. Taken through $k_BT$ alone, it lowers $\Delta$ to 58 and hence $A$ by 4%. An in-plane field of 10 mT would tilt the resting moment by 2.3°, less than the thermal 7.4°, but it breaks the assumed symmetry; its effect on the penalty was not computed.

Current accuracy matters more for the error itself. A 5% shortfall raises the long-pulse error fivefold, to $4.9\times10^{-6}$, while the penalty only falls to 44. The type of drive matters too. At fixed current instead of fixed voltage, the torque per unit current of a tunnel junction depends on the angle $\psi$ between the two layers' moments, in the simplest model as $1/(1+P^2\cos\psi)$ with polarization $P$. For a polarization of 0.6 and $i=2$ at the start, the penalty is then about 36 from the parallel state and about 100 from the antiparallel state. The most doubtful assumption is rigid rotation. The estimated domain-wall width, 34 nm, is close to the 40 nm diameter, so reversal may be non-uniform, and this model cannot say how far that would move the numbers. The factor of 49 is thus a macrospin result at fixed voltage, not a forecast for a measured device. The numerical output for the worked example and its main checks follows.

## Values computed for the example and the checks

```
diameter, free layer: 40 nm, 1.6 nm
magnetization: 1.0 MA/m
mu0*Hk: 0.25 T; damping: 0.01
temperature: 300 K; polarization: 0.6
barrier delta: 60.68 kT
time unit tau_D: 2.272 ns
drive i: 2.0; long pulse: 20 ns
half pulse in tau_D: 4.402
C: 1.5874 rad^2; prefactor A: 48.16
decay rate, formula: 2.0165 per tau_D
decay rate, computed: 2.0157 per tau_D
error of one half pulse: 6.913e-03
error of long pulse, computed: 9.718e-07
error of long pulse, formula: 9.400e-07
error of separated pair, computed: 4.777e-05
square of half-pulse error: 4.779e-05
penalty pair/long, computed: 49.16
failure of second half if continued: 1.406e-04
same from exp(-lam*tau/2): 1.397e-04
thermal rms angle: 7.43 deg
survivor rms angle: 60.06 deg
survivors within 60 deg, computed: 0.5271
survivors within 60 deg, formula: 0.5291
failure ratio, start 0.10 rad to axis: 0.5420
same ratio, formula: 0.5451
gap 0.00 ns: pair error 9.718e-07
gap 1.14 ns: pair error 2.446e-06
gap 2.27 ns: pair error 5.499e-06
gap 4.54 ns: pair error 1.727e-05
gap 9.09 ns: pair error 4.008e-05
full relaxation gap: 22.7 ns
extra on-time for the pair: 4.37 ns
pair error with extra on-time: 9.981e-07
penalty/A - 1 at delta: 2.57 %
penalty/A - 1 at 2*delta: 1.17 %
penalty at 2*delta: 97.45
drive 2.5: penalty 73.58, A 73.19
drive 3.0: penalty 93.41, A 93.42
drive 0.7, 1.82 us: long error 0.1597
drive 0.7: pair/long 1.0214
vector simulation, 3 tau_D: error 0.1121
Fokker-Planck: 0.1110; sampling sigma 0.0018
basis 200 to 260, largest relative shift: 2.4e-08
critical current: 25.5 uA; used 50.9 uA
RA: 5 ohm um^2; oxide 1 nm
voltage: 0.203 V; barrier field: 2.03 MV/cm
rough breakdown field: 10 MV/cm
rough heat conductivity: 10 W/(m K)
heating: 12.9 K; delta when hot: 58.18
rough exchange stiffness: 15 pJ/m
wall width: 34.4 nm
tilt by 10 mT in plane: 2.29 deg
current 5% low: long 4.896e-06, pair 2.135e-04
current 5% low: penalty 43.61
```
